# Self-bias imbalance of a bipolar electrostatic chuck

**Lecturer:** A C$_4$F$_8$/O$_2$ contact etcher holds its wafer at a self-bias of −1000 V to ground. Under the wafer lie two chuck electrodes of equal area $A$, at potentials $V_c+V/2$ and $V_c-V/2$, with $V=$ 4000 V. The centre tap $V_c$ is the midpoint of the supply. I write $V_w$ for the wafer potential and

$$u=V_c-V_w .$$

The claim concerns the clamping pressures $p_+$ and $p_-$ over the two halves, counted positive when they pull the wafer down:

$$\frac{p_++p_-}{2}=K\left(\frac{V^2}{4}+u^2\right),\qquad p_+-p_-=2KVu .$$

Here $K$ is a constant of the stack, which we shall find. For $V\neq0$ the halves balance if and only if $V_c=V_w$.

**Student:** I doubt that there is anything to balance. The wafer touches no electrode, so it floats to the midpoint by itself.

**Lecturer:** Test that with the charge. Let each half form a capacitance $C$ with the wafer, and let the wafer have no other capacitance. The voltages from wafer to electrode are

$$U_+=u+\frac V2,\qquad U_-=u-\frac V2 ,$$

so the wafer carries the charge $-C(U_++U_-)=-2Cu$. If it starts neutral and stays isolated, then $u=0$, and you are right. A plasma delivers charge to the wafer, so neutrality no longer fixes $u$. In our problem the self-bias fixes $V_w$, the supply fixes $V_c$, and the charge on the underside follows as $-2Cu$.

**Student:** So with the tap at ground, $u$ is not zero.

**Lecturer:** It is 1000 V. The positive electrode then sees $U_+=$ 3000 V and the negative one $U_-=$ −1000 V. The next task is to turn voltages into forces, and we shall do it twice.

## The model

**Lecturer:** Each electrode is covered by a dielectric of thickness $d$ and relative permittivity $\varepsilon_r$. Between the dielectric and the wafer is a gap $g$ filled with gas, whose permittivity we set to $\varepsilon_0$. The wafer is a conductor at one potential. The dielectric is linear, passes no current and holds no free charge on its surface. Both halves have the same $d$, $\varepsilon_r$ and $g$, and we ignore fringing fields at the electrode edges.

**Student:** The wafer potential swings at the radio frequency. Why may you use one number?

**Lecturer:** First let $u$ and $V$ be steady. We shall add the swing after the derivations, when we know how the pressure depends on $u$.

## First derivation: the force on the surface charge

**Lecturer:** Take one half with voltage $U$ between electrode and wafer. Let $E_g$ be the field in the gap and $E_d$ the field in the dielectric, both counted positive from electrode to wafer. What links them?

**Student:** With no free charge on the dielectric surface, the normal displacement is continuous:

$$\varepsilon_0E_g=\varepsilon_0\varepsilon_rE_d .$$

And the voltages add:

$$gE_g+dE_d=U .$$

**Lecturer:** Insert $E_d=E_g/\varepsilon_r$ in the second equation:

$$E_g=\frac{U}{G},\qquad G=g+\frac{d}{\varepsilon_r}.$$

The length $G$ is the gap that would give the same field without any dielectric.

**Student:** The charge per area on the wafer has magnitude $\varepsilon_0|E_g|$. Multiply by the field, and the pressure is $\varepsilon_0E_g^2$.

**Lecturer:** That puts the whole charge in the full field. Give the charge layer a small thickness instead, and let the coordinate $z$ run from the interior of the wafer, where $E=0$, to the gap, where the field has magnitude $|E_g|$. Gauss's law gives the charge density as $\varepsilon_0\,dE/dz$, with $E$ counted along $z$. The force per area along $z$ is therefore

$$\int \varepsilon_0\frac{dE}{dz}E\,dz=\varepsilon_0\int_0^{E}E'\,dE'=\frac{\varepsilon_0E^2}{2},\qquad E^2=E_g^2 .$$

The profile of the layer has dropped out.

**Student:** And the sign of $U$ drops out too, because the field is squared. Both electrodes pull.

**Lecturer:** Yes. The coordinate $z$ points from the wafer towards the chuck, and the force along it is never negative. With $E_g=U/G$,

$$p=KU^2,\qquad K=\frac{\varepsilon_0}{2G^2}.$$

Now apply this to each half:

$$p_+=K\left(u+\frac V2\right)^2=K\left(u^2+\frac{V^2}{4}+uV\right),$$

$$p_-=K\left(u-\frac V2\right)^2=K\left(u^2+\frac{V^2}{4}-uV\right).$$

**Student:** Half the sum removes $uV$, and the difference keeps it twice:

$$\frac{p_++p_-}{2}=K\left(\frac{V^2}{4}+u^2\right),\qquad p_+-p_-=2KVu .$$

**Lecturer:** That is the result. Since $K>0$, the difference vanishes for $V\neq0$ exactly when $u=0$, which means $V_c=V_w$.

## Second derivation: lift and tilt the wafer

**Student:** A second derivation from the energy will be the same thing with an integral sign in front.

**Lecturer:** It will use no force on a charge and no field stress. We let the wafer make two small rigid movements, a lift and a tilt, and count the work. The lift measures the sum of the forces, and the tilt measures their difference.

Start with the work at held potentials. The two capacitances are $C_+$ and $C_-$, and the electrode charges are $Q_\pm=C_\pm U_\pm$. During a small movement the supply and the plasma hold all potentials. What work do they do?

**Student:** The electrodes receive $dQ_+$ and $dQ_-$ at their potentials, and the wafer receives the opposite charge at $V_w$:

$$\left(V_c+\frac V2\right)dQ_++\left(V_c-\frac V2\right)dQ_--V_w(dQ_++dQ_-)=U_+dQ_++U_-dQ_- .$$

With fixed voltages this is $U_+^2dC_++U_-^2dC_-$.

**Lecturer:** The stored energy is $\tfrac12C_+U_+^2+\tfrac12C_-U_-^2$, so it takes up half of that work. The other half is mechanical work done by the electric forces on the wafer:

$$dW=\tfrac12U_+^2\,dC_++\tfrac12U_-^2\,dC_- .$$

**Student:** I object to the held potentials. If the plasma delivers charge too slowly, the charge stays fixed during the movement, and the force should be different.

**Lecturer:** Compute it. At fixed charge no source does work, so the mechanical work is the loss of stored energy. For one capacitor,

$$-d\left(\frac{Q^2}{2C}\right)=\frac{Q^2}{2C^2}\,dC=\tfrac12U^2\,dC .$$

The same sum over both capacitors gives the same $dW$. The force belongs to the present charges and positions, and either way of counting finds it.

Now separate the voltages. From $U_\pm^2=u^2+V^2/4\pm uV$ we get

$$dW=\tfrac12\left(u^2+\frac{V^2}{4}\right)d(C_++C_-)+\tfrac12uV\,d(C_+-C_-).$$

**Student:** So the mean and the difference are already apart. One goes with the sum of the capacitances, the other with their difference.

**Lecturer:** And the two movements select them. Let the halves be mirror images of each other about a dividing line. The coordinate $x$ is the distance from this line, positive over the positive electrode. Lift the wafer by $\delta$ and tilt it by a small angle $\theta$, so that the gap becomes $g+\delta+\theta x$. To first order in $\delta$ and $\theta$ we treat each small area as a parallel-plate capacitor. Gap and dielectric are in series, so

$$C_\pm=\varepsilon_0\int_\pm\frac{dA}{G+\delta+\theta x},$$

where each integral runs over its own half.

**Lecturer:** Take the lift first, with $\theta=0$. What changes?

**Student:** Both capacitances fall by the same amount:

$$dC_+=dC_-=-\frac{\varepsilon_0A}{G^2}\,d\delta .$$

The difference term gives nothing. The work is

$$dW=-\frac{\varepsilon_0A}{G^2}\left(u^2+\frac{V^2}{4}\right)d\delta .$$

**Lecturer:** The downward forces $Ap_+$ and $Ap_-$ do the work $-A(p_++p_-)\,d\delta$ in this lift. Equate the two and divide by $-2A\,d\delta$:

$$\frac{p_++p_-}{2}=\frac{\varepsilon_0}{2G^2}\left(u^2+\frac{V^2}{4}\right).$$

The prefactor is the same $K$ as before.

**Student:** Now the tilt. One side goes up and the other goes down.

**Lecturer:** Let $M=\int_+x\,dA$ be the first moment of the positive half. The mirror image has the moment $-M$. Differentiate at $\theta=0$:

$$dC_+=-\frac{\varepsilon_0M}{G^2}\,d\theta,\qquad dC_-=+\frac{\varepsilon_0M}{G^2}\,d\theta .$$

This time the sum $C_++C_-$ does not change to first order, and $d(C_+-C_-)=-2\varepsilon_0M\,d\theta/G^2$. Therefore

$$dW=-\frac{\varepsilon_0M}{G^2}\,uV\,d\theta .$$

**Student:** And the pressures do the work $-\int p\,x\,dA\,d\theta$. With a uniform pressure over each half, that is $-(p_+-p_-)M\,d\theta$.

**Lecturer:** Equate them:

$$p_+-p_-=\frac{\varepsilon_0}{G^2}\,uV=2KVu .$$

The moment $M$ has cancelled, so the shape of the halves does not enter the pressure difference. It does enter the torque about the dividing line, which has magnitude $|p_+-p_-|M$.

**Student:** Then the condition $V_c=V_w$ has a mechanical meaning here: it is the tap at which the electric forces exert no torque about that line.

**Lecturer:** Yes, for $V\neq0$, because $M>0$.

## What each route assumes

**Student:** If both routes end in the same formula, which premises can I drop by choosing one of them?

**Lecturer:** Start with those that both use:

- The wafer is a conductor at one potential.
- The two halves have the same effective gap $G$.
- The dielectric is linear, without leakage current or free surface charge.
- Fringing fields at the electrode edges are ignored.
- The forces counted are those on the underside of the wafer.

The first route adds two premises:

- Gauss's law and the force on a charge density hold inside the thin surface layer of the wafer.
- The field in that layer is normal to the surface and falls to zero inside the wafer.

It needs no movement of the wafer. It does not need halves that are mirror images either, since each pressure is found separately.

The second route adds other premises:

- Energy is conserved in a slow, reversible movement, with no loss in the dielectric.
- The parallel-plate capacitance holds locally to first order in lift and tilt.
- The halves are mirror images, so that their first moments are opposite.
- The pressure is uniform over each half, so that a torque can be turned into a pressure difference.

It needs no statement about where the charge sits inside the wafer surface or what field acts on it.

**Student:** They share the effective gap. An error there would pass through both.

**Lecturer:** It would change $K$ in both. It would not change the balance condition as long as both halves have the same $K$, because $K$ is a common factor of $p_+$ and $p_-$.

## The radio-frequency swing

**Student:** You still owe me the swing.

**Lecturer:** Let both electrodes carry the same swing relative to the wafer, so that $V$ stays steady and $u$ becomes $\bar u+r(t)$, where $r$ averages to zero over a period. Let the fields follow the voltages without delay. Average the two results:

$$\left\langle\frac{p_++p_-}{2}\right\rangle=K\left(\frac{V^2}{4}+\bar u^2+\langle r^2\rangle\right),\qquad \langle p_+-p_-\rangle=2KV\bar u .$$

**Student:** The difference is linear in $u$, so the swing averages out. The mean is quadratic, so it keeps $\langle r^2\rangle$.

**Lecturer:** For a sinusoidal swing of amplitude $r_1$ the extra term is $r_1^2/2$. The balance condition for the averaged forces is $\bar u=0$: the tap must follow the average wafer potential, which is the self-bias. In the numbers below we set $r=0$.

## The etcher with its tap at ground

**Student:** Look at the mean again. It contains $+u^2$. An unbalanced chuck holds the wafer with more total force, so why should I correct it?

**Lecturer:** Because the extra force does not reach both halves. The weaker half has

$$p_{\text{weak}}=K\left(\frac V2-|u|\right)^2$$

for $V>0$. Subtract the balanced value $KV^2/4$, and $K|u|(|u|-V)$ remains. This is negative for $0<|u|<V$. Throughout that range the weaker half loses force while the total rises. At $|u|=V/2$ it has no clamping force at all.

Let us put in a model chuck with an assumed dielectric thickness of 300 µm, an assumed relative permittivity of 9 and an assumed gap of 5 µm. The effective gap is $G=$ 38.3 µm. The pressures are:

| Centre tap to ground | Positive half | Negative half | Mean |
|---|---|---|---|
| 0 V | 2.71 × 10⁴ Pa | 3010 Pa | 1.51 × 10⁴ Pa |
| −1000 V | 1.21 × 10⁴ Pa | 1.21 × 10⁴ Pa | 1.21 × 10⁴ Pa |

With the tap at ground, the ratio of the two halves is 9. This ratio does not depend on the assumed stack, because $K$ cancels.

**Student:** The weak half still pulls down. Is that not enough?

**Lecturer:** Add helium behind the wafer at an assumed pressure of 4000 Pa, and count the gas and the clamping pressure alone. With the tap at ground, the gas pressure exceeds the clamping pressure on the negative half, so the net load there is upward. With the tap at the self-bias, the clamping pressure exceeds the gas pressure on both halves.

For a wafer of radius $R=$ 15 cm on two half-disc electrodes, the first moment is

$$M=\int_0^R2x\sqrt{R^2-x^2}\,dx=\frac{2R^3}{3}.$$

The electric torque about the dividing line is then 54.2 N m with the tap at ground, and zero with the tap at the self-bias.

**Student:** I could leave the tap at ground and raise $V$ until the weak half is strong enough.

**Lecturer:** To bring the weak half back to $KV^2/4$ you need a new span $V'$ with $V'/2-|u|=V/2$, hence $V'=V+2|u|$. That is 6000 V here. The strong half then sees $V'/2+|u|=V/2+2|u|$, and its pressure is 4 times the balanced value. The difference $2KV'u$ has grown with the span, so raising $V$ enlarges the pressure difference instead of removing it.

**Student:** And moving the tap instead?

**Lecturer:** It leaves $V$ alone. Set $V_c=V_w$, and the electrodes stand at 1000 V and −3000 V to ground. They look lopsided from ground, but from the wafer they are at $+V/2$ and $-V/2$. The largest voltage across either stack is $V/2+|u|$, so this setting also makes that voltage as small as the span allows.

## How closely must the tap follow?

**Student:** The self-bias may drift during a step. How much error can the tap have?

**Lecturer:** Choose a limit $\eta$ for the magnitude of the pressure difference divided by the mean pressure. With $y=2|u|/V$,

$$\frac{|p_+-p_-|}{(p_++p_-)/2}=\frac{2V|u|}{V^2/4+u^2}=\frac{4y}{1+y^2}.$$

For $0\le y<1$ this rises with $y$, because its derivative is $4(1-y^2)/(1+y^2)^2$. Set it equal to $\eta$, with $0<\eta<2$, and solve $\eta y^2-4y+\eta=0$. The root below 1 is

$$y=\frac{2-\sqrt{4-\eta^2}}{\eta},\qquad |u|_{\max}=\frac V2\,\frac{2-\sqrt{4-\eta^2}}{\eta}.$$

**Student:** Why discard the other root?

**Lecturer:** The product of the roots is 1, so the other one has $y>1$, or $|u|>V/2$. There both electrodes lie on the same side of the wafer potential. The relative difference falls again as $|u|$ grows, but the absolute difference $2KV|u|$ keeps rising. We want the branch that contains the balanced chuck.

For $\eta=$ 0.1, the tap may differ from the wafer potential by at most 50.0 V.

**Student:** So a tap fixed at ground misses the limit, and a tap that follows the self-bias within that margin meets it.

**Lecturer:** With the span held at 4000 V, yes. The margin is proportional to $V$ and independent of $K$, so the assumed thickness, permittivity and gap do not affect it.